# Why circular fields preferentially tunnel-ionize counter-rotating p electrons from short-range wells: a numerical check

```python
"""
Result under test: for a short-range well, photon energy small at fixed gamma, and a
field too weak for mixing of the two p orbitals to matter, a circular field ionizes the
counter-rotating orbital (m=-1) faster than the co-rotating one (m=+1), by the ratio
    R = W(-)/W(+) = ((s+q)/(s-q))**2,  s = sinh(tau),  q = cosh(tau) - sinh(tau)/tau,
    gamma**2 = s**2 - q**2.
Rydberg units: hbar = 1, mass = 1/2, kinetic energy = k**2, lengths in bohr.
Binding energy kappa**2 = 1 throughout. Kinetic momentum k(t) = p + A (cos wt, sin wt),
force amplitude f = A w, Keldysh parameter gamma = kappa w / f = 1/A.
tau = w * (imaginary part of the complex starting time); p = drift momentum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv
import scipy.sparse as sp
from scipy.sparse.linalg import LinearOperator, eigs, splu


# ---------- complex-time formulas ----------
def s_and_q(tau):
    return np.sinh(tau), np.cosh(tau) - np.sinh(tau) / tau


def tau_of_gamma(gamma):
    def mismatch(tau):
        s, q = s_and_q(tau)
        return s * s - q * q - gamma**2
    return brentq(mismatch, 1e-4, 15.0, xtol=1e-13)


def peak_ratio(gamma):
    s, q = s_and_q(tau_of_gamma(gamma))
    return ((s + q) / (s - q))**2


# ---------- barrier action minimized numerically ----------
def barrier_time(p, A):
    return np.arccosh((p * p + 1 + A * A) / (2 * A * p))


def barrier_exponent(p, A, w):
    integrand = lambda x: p * p + 1 + A * A - 2 * A * p * np.cosh(x)
    return 2 / w * quad(integrand, 0, barrier_time(p, A), epsabs=1e-12)[0]


w_ex, f_ex = 0.04, 0.04
A_ex = f_ex / w_ex
gamma_ex = w_ex / f_ex
tau_ex = tau_of_gamma(gamma_ex)
p_formula = A_ex * np.sinh(tau_ex) / tau_ex
search = minimize_scalar(lambda p: barrier_exponent(p, A_ex, w_ex),
                         bounds=(0.6, 2.0), method="bounded",
                         options={"xatol": 1e-9})
p_numeric = search.x
assert abs(p_numeric - p_formula) < 1e-5
tau_numeric = barrier_time(p_numeric, A_ex)
sideways = quad(lambda x: p_numeric - A_ex * np.cosh(x), 0, tau_numeric)[0]
assert abs(sideways) < 1e-4
entry_ex = p_numeric - A_ex * np.cosh(tau_numeric)
exit_ex = p_numeric - A_ex
assert entry_ex < 0 < exit_ex
small = 0.01
slope = (peak_ratio(small) - 1) / small
assert abs(slope - 4 / 3) < 0.015       # next term is of order gamma
tau_small = tau_of_gamma(small)
s_small, q_small = s_and_q(tau_small)
entry_slope = -q_small / small**2
exit_slope = (s_small / tau_small - 1) / small**2
assert abs(entry_slope + 1 / 3) < 1e-3 and abs(exit_slope - 1 / 6) < 1e-3


# ---------- n-photon amplitudes by quadrature over one period ----------
# Constant form factor (zero-range well); a finite-range well shifts the reversal momentum.
def amplitude_quadrature(n, m, A, w):
    p = np.sqrt(n * w - 1 - A * A)
    phase = 2 * np.pi * np.arange(1024) / 1024
    wave = np.exp(1j * (n * phase + 2 * A * p / w * np.sin(phase)))
    return np.mean((p + A * np.exp(1j * m * phase)) * wave)


def amplitude_bessel(n, m, p_plane, A, w):
    z = 2 * A * p_plane / w
    return p_plane * jv(n, z) - A * jv(n + m, z)


w_rev, A_rev = 0.1, 1.0
resolved = {}
for n in (34, 40, 46):
    p_n = np.sqrt(n * w_rev - 1 - A_rev**2)
    sizes = {}
    for m in (1, -1):
        direct = amplitude_quadrature(n, m, A_rev, w_rev)
        closed = (-1)**n * amplitude_bessel(n, m, p_n, A_rev, w_rev)
        assert abs(direct - closed) < 1e-12
        sizes[m] = abs(direct)**2
    resolved[n] = (p_n, sizes[-1] / sizes[1])
p_reversal = np.sqrt(A_rev**2 + 1)
assert abs(resolved[40][0] - p_reversal) < 1e-12
assert abs(resolved[40][1] - 1) < 1e-7
assert resolved[34][1] > 1 > resolved[46][1]


# ---------- full rates: sum over photon numbers and emission angles ----------
def photon_sum_ratio(A, w, planar=False):
    n_min = int(np.floor((1 + A * A) / w)) + 1
    n = np.arange(n_min, 4 * n_min)[:, None]
    p = np.sqrt(n * w - 1 - A * A)
    if planar:
        p_plane, weight = p, np.ones_like(p)
    else:
        u, du = np.polynomial.legendre.leggauss(160)
        p_plane, weight = p * np.sqrt(1 - u * u), p * du
    rate = {m: np.sum(weight * amplitude_bessel(n, m, p_plane, A, w)**2)
            for m in (1, -1)}
    return rate[-1] / rate[1]


R_ex = peak_ratio(gamma_ex)
frequencies = (0.08, 0.04, 0.02)
full = [photon_sum_ratio(1.0, w) for w in frequencies]
deviation = [r / R_ex - 1 for r in full]
assert abs(deviation[2]) < 0.03
for coarse, fine in zip(deviation, deviation[1:]):
    assert 1.5 < coarse / fine < 2.7    # error proportional to w


# ---------- planar Gaussian well without the strong-field approximation ----------
# Rotating frame: H = (k + A e_x)^2 + V(r) - w Lz, where k is the canonical momentum
# and e_x the unit vector along x; coordinates rotated by exp(i angle).
# Basis: circular oscillator quanta (n_plus, n_minus), Lz = n_plus - n_minus.
# LENGTH is short enough to resolve the orbital inside the well after rotation.
N_PLUS, N_MINUS, LENGTH, WIDTH = 85, 60, 1.2, 1.2


def well_block(m, count, angle, depth):
    radial = np.arange(count + 40)
    diagonal = 2.0 * radial + abs(m) + 1
    off = np.sqrt((radial[:-1] + 1.0) * (radial[:-1] + 1 + abs(m)))
    r2, vectors = eigh_tridiagonal(diagonal, off)
    values = -depth * np.exp(-r2 * (LENGTH / WIDTH)**2 * np.exp(2j * angle))
    return ((vectors * values) @ vectors.T)[:count, :count]


def p_kinetic(count):
    radial = np.arange(count)
    off = -np.sqrt((radial[:-1] + 1.0) * (radial[:-1] + 2))
    kinetic = np.diag(2.0 * radial + 2) + np.diag(off, 1) + np.diag(off, -1)
    return kinetic / LENGTH**2


P_COUNT = N_MINUS - 1                   # radial functions available for m = -1


def p_level(depth):
    return eigvalsh(p_kinetic(P_COUNT) + well_block(1, P_COUNT, 0.0, depth).real)[0]


depth = brentq(lambda d: p_level(d) + 1, 3.0, 40.0)


def field_free_error(angle):
    """Distance of the rotated field-free p level from its true value -1."""
    H = np.exp(-2j * angle) * p_kinetic(P_COUNT) + well_block(1, P_COUNT, angle, depth)
    return np.min(abs(np.linalg.eigvals(H) + 1))


def lowering(size):
    return sp.diags(np.sqrt(np.arange(1.0, size)), 1)


lower_plus = sp.kron(lowering(N_PLUS), sp.identity(N_MINUS)).tocsr()
lower_minus = sp.kron(sp.identity(N_PLUS), lowering(N_MINUS)).tocsr()
n_plus = np.repeat(np.arange(N_PLUS), N_MINUS)
n_minus = np.tile(np.arange(N_MINUS), N_PLUS)
lz = n_plus - n_minus
pair = lower_plus @ lower_minus
k_squared = (sp.diags(n_plus + n_minus + 1.0) - pair - pair.T) / LENGTH**2
ladder = lower_plus + lower_minus
k_x = (ladder - ladder.T) / (2j * LENGTH)
by_lz = np.argsort(lz, kind="stable")   # makes the matrix block tridiagonal
lz_sorted = lz[by_lz]


def well_matrix(angle):
    rows, cols, data = [], [], []
    for m in range(-20, 21):            # the short-range well is negligible beyond
        index = np.flatnonzero(lz == m)  # ordered by radial quantum number
        block = well_block(m, len(index), angle, depth)
        r, c = np.meshgrid(index, index, indexing="ij")
        rows.append(r.ravel())
        cols.append(c.ravel())
        data.append(block.ravel())
    size = N_PLUS * N_MINUS
    return sp.csr_matrix((np.concatenate(data),
                          (np.concatenate(rows), np.concatenate(cols))),
                         shape=(size, size))


def decay_widths(force, w, angle):
    A = force / w
    H = (np.exp(-2j * angle) * k_squared + 2 * A * np.exp(-1j * angle) * k_x
         + sp.diags(A * A - w * lz) + well_matrix(angle)).tocsr()
    H = H[by_lz][:, by_lz].tocsc()
    widths = {}
    for m in (1, -1):
        target = -1 - m * w
        shifted = (H - target * sp.identity(H.shape[0], format="csc")).tocsc()
        factors = splu(shifted, permc_spec="NATURAL")
        inverse = LinearOperator(H.shape, matvec=factors.solve, dtype=complex)
        start = (lz_sorted == m).astype(complex) + 0.01
        energies, states = eigs(H, k=4, sigma=target, OPinv=inverse, v0=start)
        share = np.sum(abs(states[lz_sorted == m])**2, axis=0)
        energy = energies[np.argmax(share)]
        assert abs(energy.real - target) < 0.1
        widths[m] = -2 * energy.imag
        assert widths[m] > 0
    return widths


w_planar = 0.2
planar = []
for force in (0.12, 0.16):
    widths = decay_widths(force, w_planar, 0.35)
    true_ratio = widths[-1] / widths[1]
    sfa_ratio = photon_sum_ratio(force / w_planar, w_planar, planar=True)
    assert true_ratio > 1.5
    assert abs(np.log(true_ratio / sfa_ratio)) < np.log(2)  # gap: constant form factor and strong-field approximation
    planar.append((force, widths, true_ratio, sfa_ratio))
smallest_width = min(min(entry[1].values()) for entry in planar)
level_error = max(field_free_error(0.35), field_free_error(0.30))
assert level_error < 0.02 * smallest_width
other_angle = decay_widths(0.12, w_planar, 0.30)
angle_change = max(abs(other_angle[m] / planar[0][1][m] - 1) for m in (1, -1))
assert angle_change < 0.05              # true widths do not depend on the angle

# ---------- printed numbers ----------
rydberg_joule = const.Rydberg * const.h * const.c
bohr = const.physical_constants["Bohr radius"][0]
field = f_ex * rydberg_joule / bohr / const.e
intensity = const.epsilon_0 * const.c * field**2
print("WORKED EXAMPLE, binding energy 1 Ry")
print(f"photon energy = {w_ex:.3f} Ry = {w_ex * rydberg_joule / const.e:.4f} eV")
print(f"force amplitude = {f_ex:.3f} Ry/bohr, field = {field * 1e-9:.3f} V/nm")
print(f"intensity = {intensity * 1e-4:.3e} W/cm^2")
print(f"A = {A_ex:.4f} hbar/bohr, gamma = {gamma_ex:.4f}")
print(f"tau = {tau_ex:.5f} (dimensionless)")
s_ex, q_ex = s_and_q(tau_ex)
print(f"s = {s_ex:.5f}, q = {q_ex:.5f} (dimensionless)")
print(f"most probable p, formula = {p_formula:.5f} hbar/bohr")
print(f"most probable p, minimized action = {p_numeric:.5f} hbar/bohr")
print(f"barrier exponent at that p = {search.fun:.4f} (dimensionless)")
print(f"sideways momentum at entry = {entry_ex:.5f} hbar/bohr")
print(f"sideways momentum at exit = {exit_ex:.5f} hbar/bohr")
print(f"R = W(-)/W(+) from complex time = {R_ex:.4f}")
print("FULL PHOTON SUM at gamma = 1")
for w, r, d in zip(frequencies, full, deviation):
    print(f"w = {w:.2f} Ry: ratio = {r:.4f}, deviation from R = {100 * d:.2f} %")
print("TABLE: gamma, tau, entry and exit momentum (hbar/bohr), R")
for gamma in (0.1, 0.25, 0.5, 1.0, 1.5, 2.0, 3.0):
    tau = tau_of_gamma(gamma)
    s, q = s_and_q(tau)
    print(f"{gamma:.2f}  {tau:.4f}  {-q / gamma:.4f}  "
          f"{(s / tau - 1) / gamma:.4f}  {peak_ratio(gamma):.4f}")
print(f"(R-1)/gamma at gamma = {small} : {slope:.4f}")
print(f"entry momentum/(kappa gamma) there = {entry_slope:.4f}")
print(f"exit momentum/(kappa gamma) there = {exit_slope:.4f}")
print(f"REVERSAL, w = {w_rev} Ry, A = {A_rev} hbar/bohr, p_z = 0")
print(f"predicted reversal momentum = {p_reversal:.4f} hbar/bohr")
for n, (p_n, ratio) in resolved.items():
    print(f"n = {n}: p = {p_n:.4f} hbar/bohr, ratio (-)/(+) = {ratio:.4f}")
print(f"PLANAR GAUSSIAN WELL, w = {w_planar} Ry")
print(f"well depth = {depth:.4f} Ry, width parameter = {WIDTH} bohr")
for force, widths, true_ratio, sfa_ratio in planar:
    print(f"force = {force:.2f} Ry/bohr, gamma = {w_planar / force:.4f}")
    print(f"  width of p(-) = {widths[-1]:.4e} Ry, of p(+) = {widths[1]:.4e} Ry")
    print(f"  width ratio = {true_ratio:.3f}, planar photon sum = {sfa_ratio:.3f}")
    print(f"  complex-time R = {peak_ratio(w_planar / force):.3f}")
print(f"error of the rotated field-free level = {level_error:.1e} Ry")
print(f"largest change of width with scaling angle = {100 * angle_change:.4f} %")
print("finished without a failed check")
```

Printed output:

```
WORKED EXAMPLE, binding energy 1 Ry
photon energy = 0.040 Ry = 0.5442 eV
force amplitude = 0.040 Ry/bohr, field = 10.284 V/nm
intensity = 2.808e+13 W/cm^2
A = 1.0000 hbar/bohr, gamma = 1.0000
tau = 0.91243 (dimensionless)
s = 1.04441, q = 0.30131 (dimensionless)
most probable p, formula = 1.14465 hbar/bohr
most probable p, minimized action = 1.14465 hbar/bohr
barrier exponent at that p = 31.4690 (dimensionless)
sideways momentum at entry = -0.30131 hbar/bohr
sideways momentum at exit = 0.14465 hbar/bohr
R = W(-)/W(+) from complex time = 3.2796
FULL PHOTON SUM at gamma = 1
w = 0.08 Ry: ratio = 3.1313, deviation from R = -4.52 %
w = 0.04 Ry: ratio = 3.1987, deviation from R = -2.46 %
w = 0.02 Ry: ratio = 3.2372, deviation from R = -1.29 %
TABLE: gamma, tau, entry and exit momentum (hbar/bohr), R
0.10  0.0999  -0.0333  0.0166  1.1424
0.25  0.2483  -0.0827  0.0412  1.3916
0.50  0.4870  -0.1619  0.0800  1.9057
1.00  0.9124  -0.3013  0.1446  3.2796
1.50  1.2610  -0.4128  0.1913  4.9914
2.00  1.5449  -0.5012  0.2240  6.8838
3.00  1.9786  -0.6309  0.2643  10.8101
(R-1)/gamma at gamma = 0.01 : 1.3422
entry momentum/(kappa gamma) there = -0.3333
exit momentum/(kappa gamma) there = 0.1667
REVERSAL, w = 0.1 Ry, A = 1.0 hbar/bohr, p_z = 0
predicted reversal momentum = 1.4142 hbar/bohr
n = 34: p = 1.1832 hbar/bohr, ratio (-)/(+) = 2.6789
n = 40: p = 1.4142 hbar/bohr, ratio (-)/(+) = 1.0000
n = 46: p = 1.6125 hbar/bohr, ratio (-)/(+) = 0.4821
PLANAR GAUSSIAN WELL, w = 0.2 Ry
well depth = 8.1999 Ry, width parameter = 1.2 bohr
force = 0.12 Ry/bohr, gamma = 1.6667
  width of p(-) = 1.1532e-04 Ry, of p(+) = 3.3755e-05 Ry
  width ratio = 3.416, planar photon sum = 4.924
  complex-time R = 5.609
force = 0.16 Ry/bohr, gamma = 1.2500
  width of p(-) = 8.2876e-04 Ry, of p(+) = 3.4782e-04 Ry
  width ratio = 2.383, planar photon sum = 3.611
  complex-time R = 4.104
error of the rotated field-free level = 3.9e-14 Ry
largest change of width with scaling angle = 0.0003 %
finished without a failed check
```
